# Wannier-Stark absorption lines and the blue shift of a superlattice edge

A semiconductor superlattice has period $d$ along $z$. Its lowest conduction miniband and its highest valence miniband are described by one localized orbital per period and carrier, with coupling between nearest neighbours. In the electron picture, with $\kappa=kd$,

$$E_c(\kappa)=E_c-\frac{\Delta_e}{2}\cos\kappa,\qquad E_v(\kappa)=E_v+\frac{\Delta_h}{2}\cos\kappa .$$

Here $\Delta_e$ and $\Delta_h$ are full widths. Both band extrema that bound the gap lie at $\kappa=0$. Define $E_0=E_c-E_v$ and $\Delta=\Delta_e+\Delta_h$.

A uniform electric field $F>0$ points along $+z$. An electron has charge $-e$, so its potential energy is $+eFz$, which rises by $f=eFd$ per period. Light creates an electron and a hole in the same period, with an optical matrix element that is the same for every period. Excitons, other minibands and scattering are left out until part (g). Energies are given in meV or eV, the natural units for these devices.

## (a) What is the absorption spectrum without a field?

**Solution.** The optical matrix element connects equal site indices and is the same at each site, so it conserves $\kappa$. The transition energy is

$$E(\kappa)=E_c(\kappa)-E_v(\kappa)=E_0-\frac{\Delta}{2}\cos\kappa .$$

The two widths add because the bands curve in opposite directions.

Motion in the layer plane adds $\hbar^2q^2/2\mu$, with in-plane wave number $q$ and reduced mass $\mu$. The number of in-plane states is proportional to $q\,dq$, hence to $d(q^2)$, so their density in energy is constant. Each value of $\kappa$ therefore contributes a step that begins at $E(\kappa)$. Let $A(E)$ be the absorption divided by its plateau, with $\mu$ and the optical matrix element held constant. Then $A$ is the fraction of $\kappa$ values for which $E(\kappa)<E$.

By symmetry $0\le\kappa\le\pi$ suffices. The condition $-(\Delta/2)\cos\kappa<E-E_0$ means $\cos\kappa>-2(E-E_0)/\Delta$. Since the cosine decreases on this interval,

$$A(E)=\frac1\pi\arccos\!\left[-\frac{2(E-E_0)}{\Delta}\right],\qquad |E-E_0|\le\frac{\Delta}{2}.$$

Absorption starts at $E_0-\Delta/2$, reaches half the plateau at $E_0$, and is complete at $E_0+\Delta/2$.

## (b) Find the electron and valence states in the field.

**Solution.** A hopping energy $T$ between neighbours gives the dispersion $2T\cos\kappa$. The hoppings are thus $-\Delta_e/4$ for the conduction band and $+\Delta_h/4$ for the valence band. A valence electron has the same charge as a conduction electron, so both site energies gain $+fn$. The conduction amplitudes $a_n$ obey

$$(E_c+fn)a_n-\frac{\Delta_e}{4}(a_{n+1}+a_{n-1})=Ea_n .$$

The Bessel functions are the coefficients in

$$e^{x(s-1/s)/2}=\sum_\nu J_\nu(x)s^\nu .$$

Differentiating with respect to $s$ gives

$$\frac x2\left(1+\frac1{s^2}\right)\sum_\nu J_\nu s^\nu=\sum_\nu\nu J_\nu s^{\nu-1}.$$

Equating the coefficients of $s^{\nu-1}$ gives $J_{\nu-1}(x)+J_{\nu+1}(x)=(2\nu/x)J_\nu(x)$.

Try $a_n=J_{n-m}(x)$ with integer $m$. The hopping term becomes $-(\Delta_e/2x)(n-m)a_n$. It must cancel the $n$-dependence of $fn$, which requires $x=\Delta_e/(2f)$. What remains is the energy:

$$a_n=J_{n-m}\!\left(\frac{\Delta_e}{2f}\right),\qquad E=E_c+mf .$$

For the valence band the hopping has the opposite sign. With $y=\Delta_h/(2f)$ and $b_n=J_{n-m'}(-y)$, the recurrence gives

$$\frac{\Delta_h}{4}(b_{n+1}+b_{n-1})=-\frac{\Delta_h}{2y}(n-m')b_n=-f(n-m')b_n ,$$

so the energy is $E_v+m'f$.

To see that no state is missing, set $s=e^{i\varphi}$, which gives $e^{ix\sin\varphi}=\sum_\nu J_\nu(x)e^{i\nu\varphi}$. Multiply this series for argument $v$ by the complex conjugate series for argument $u$, and read off the coefficient of $e^{ip\varphi}$:

$$\sum_k J_k(u)J_{k+p}(v)=J_p(v-u). \tag{1}$$

For $u=v$ the right side is $J_p(0)=\delta_{p0}$. The matrix $J_{n-m}$ thus has orthonormal columns and, by the same sum over $m$, orthonormal rows. The states form a complete set.

Each miniband has become a ladder with spacing $f$. The states are centred on one period and spread over roughly $\Delta_e/(2f)$ periods to either side when this number is large. A stronger field localizes them.

## (c) What are the energies and strengths of the optical lines?

**Solution.** Take the valence state $m'$ and the conduction state $m=m'+p$. The transition energy is

$$E_c+mf-(E_v+m'f)=E_0+pf .$$

The amplitude, relative to that of one period, is $\sum_n a_nb_n$. Put $k=n-m$, so that $n-m'=k+p$. Equation (1) with $u=x$ and $v=-y$ gives

$$\sum_k J_k(x)J_{k+p}(-y)=J_p(-x-y)=(-1)^pJ_p(x+y).$$

The last step uses the parity of $J_p$. Squaring removes the sign:

$$S_p=J_p^2(\theta),\qquad \theta=x+y=\frac{\Delta_e+\Delta_h}{2eFd}. \tag{2}$$

The line $p=0$ joins states centred on the same period. Lines with $p\neq0$ join states centred $|p|$ periods apart. For $p<0$ the electron sits on the side where its potential energy is lower, and the photon energy is below $E_0$.

If the two bands curved in the same direction, $-y$ would be replaced by $+y$ and the argument would be $(\Delta_e-\Delta_h)/(2f)$. Both rules were tested by diagonalizing tilted chains of 121 sites with $\Delta_e=50$ meV, $\Delta_h=30$ meV and $f=8$, 20 and 65 meV. For $|p|\le20$ the strengths agreed with the squared Bessel functions to about $10^{-5}$ or better.

## (d) Does the spectrum as a whole shift, and does it return to part (a) in a weak field?

**Solution.** Both questions are answered by the sum $C(t)=\sum_pS_pe^{ipft}$, where $t$ is a variable conjugate to energy. Write $\alpha=ft$ and average over $\varphi$ the product of $e^{i\theta\sin(\varphi+\alpha)}$ and $e^{-i\theta\sin\varphi}$. Terms with unequal indices average to zero, so

$$C(t)=\frac1{2\pi}\int_0^{2\pi}e^{i\theta[\sin(\varphi+\alpha)-\sin\varphi]}d\varphi .$$

The bracket equals $2\sin(\alpha/2)\cos(\varphi+\alpha/2)$. The average of $e^{iz\cos\varphi}$ over a period is $J_0(z)$, the zeroth coefficient of the generating series with its angle shifted by $\pi/2$. Hence

$$C(t)=J_0\!\left(2\theta\sin\frac{ft}{2}\right). \tag{3}$$

For small $t$, $J_0(z)=1-z^2/4+\dots$ gives $C=1-\theta^2f^2t^2/4+\dots$. The definition gives $C=1+i\langle pf\rangle t-\langle p^2f^2\rangle t^2/2+\dots$. Comparing the two,

$$\sum_pS_p=1,\qquad\langle pf\rangle=0,\qquad\langle p^2f^2\rangle=\frac{\theta^2f^2}{2}=\frac{\Delta^2}{8}.$$

The total strength, the centroid $E_0$ and the variance do not depend on the field. The zero-field band has the same variance, since the mean of $(\Delta/2)^2\cos^2\kappa$ is $\Delta^2/8$. Any blue shift must therefore belong to the edge of the spectrum, not to its centre of gravity.

Now let $f\to0$ at fixed $t$. Since $\theta f=\Delta/2$, the argument in (3) tends to $\Delta t/2$ and

$$C(t)\to J_0\!\left(\frac{\Delta t}{2}\right)=\frac1{2\pi}\int_0^{2\pi}e^{-i(\Delta t/2)\cos\kappa}d\kappa .$$

This is the same sum for the zero-field energies $E(\kappa)-E_0$. Convergence of these Fourier transforms to a continuous limit implies convergence of the cumulative distributions wherever the limiting distribution is continuous. With in-plane motion the absorption is such a cumulative distribution,

$$A(E)=\sum_p J_p^2(\theta)\,\Theta(E-E_0-pf),$$

where $\Theta$ is the unit step. This staircase tends to the arccosine of part (a). At $\theta=200$ the two differ by less than 0.01 of the plateau at the three energies tested, $E-E_0=-0.8$, $-0.3$ and $0.5$ times $\Delta/2$.

## (e) How far does the absorption onset move in a strong field?

**Solution.** Strong field means $\theta\ll1$, or $f\gg\Delta/2$. From $J_0=1-\theta^2/4+\theta^4/64-\dots$ and $J_1=\theta/2-\dots$,

$$J_0^2=1-\frac{\theta^2}{2}+\frac{3\theta^4}{32}-\dots,\qquad J_{\pm1}^2=\frac{\theta^2}{4}+O(\theta^4).$$

The strength gathers in the line at $E_0$. Because $S_{-p}=S_p$, the absorption just below $E_0$ is

$$R=\sum_{p<0}S_p=\frac{1-J_0^2}{2}=\frac{\theta^2}{4}-\frac{3\theta^4}{64}+\dots \tag{4}$$

Weak lines below $E_0$ survive at every finite large field, so the onset needs a definition. Let it be the energy at which $A$ reaches a chosen fraction $\eta<1/2$ of the plateau. Without a field, $A=\eta$ gives

$$E_{\rm on}(0)=E_0-\frac{\Delta}{2}\cos(\pi\eta).$$

In the field, $A$ jumps at $E_0$ from $R$ to $1-R$. If $R<\eta<1/2$, the onset is at $E_0$. The shift is then

$$\delta E=\frac{\Delta}{2}\cos(\pi\eta)\;\longrightarrow\;\frac{\Delta}{2}=\frac{\Delta_e+\Delta_h}{2}. \tag{5}$$

The limit is taken by first raising the field, so that $R\to0$, and then lowering $\eta$. Physically, the zero-field edge is lowered by delocalization of both carriers. The field suppresses this lowering and returns the edge to the energy of an isolated period.

The order of limits matters. At fixed field, a detector sensitive enough to have $\eta<R$ finds its onset on a line with $p<0$. For $f>\Delta/2$ that line lies below the zero-field edge, and the onset so defined has moved to the red. At the other extreme, the half-height point $\eta\to1/2$ does not shift.

To leading order, the condition $R<\eta$ reads $\theta<2\sqrt\eta$, or $f>\Delta/(4\sqrt\eta)$.

## (f) What replaces half the width if the minibands are not cosines?

**Solution.** Write the amplitudes of either band as

$$a_n=\frac1{2\pi}\int_0^{2\pi}e^{in\kappa}c(\kappa)\,d\kappa .$$

Since $ne^{in\kappa}=-i\,\partial_\kappa e^{in\kappa}$, integration by parts turns $n$ into $+i\,\partial_\kappa$ acting on the periodic function $c$. For a dispersion $\varepsilon(\kappa)$,

$$if\,c'(\kappa)=[E-\varepsilon(\kappa)]\,c(\kappa).$$

The solution is $c=\exp\{-(i/f)\int_0^\kappa[E-\varepsilon(\kappa_1)]d\kappa_1\}$. It is periodic if the phase accumulated over $2\pi$ is a multiple of $2\pi$, so $E=\bar\varepsilon+mf$, where $\bar\varepsilon$ is the mean of the band over $\kappa$.

Let $W(\kappa)$ be the conduction energy minus the valence energy, with mean $\bar W$. The optical amplitude is

$$\frac1{2\pi}\int_0^{2\pi}\exp\!\left\{-ip\kappa+\frac if\int_0^\kappa[W(\kappa_1)-\bar W]d\kappa_1\right\}d\kappa .$$

For $W-\bar W=-(\Delta/2)\cos\kappa$ the inner integral is $-(\Delta/2)\sin\kappa$, and the amplitude is $J_p(-\theta)$, in agreement with (2). For any smooth $W$, the second term in the exponent vanishes as $f\to\infty$ and $p=0$ takes all the strength. With the band minimum at $\kappa=0$, the limiting blue shift is $\bar W-W(0)$: band mean minus band edge. It equals half the width for a cosine.

## (g) Evaluate the result for an InGaAs/InAlAs superlattice and judge the model.

**Solution.** Take 4.0 nm InGaAs wells and 2.5 nm InAlAs barriers, lattice matched to InP, at 300 K. The material parameters are rough typical values: a well gap of 0.74 eV, electron masses of 0.041 and 0.075 $m_0$ in well and barrier with an offset of 0.50 eV, and heavy-hole masses of 0.45 and 0.50 $m_0$ with an offset of 0.20 eV. The effective-mass equation for these layers gives $\Delta_e=53.6$ meV and $\Delta_h=1.2$ meV, so $\Delta=54.8$ meV. Nearly all of the effect comes from the electrons.

**Shift and strengths.** At $F=100$ kV/cm, or 10 meV/nm per elementary charge,

$$f=10\times6.5=65\ \text{meV},\qquad\theta=\frac{54.8}{2\times65}=0.42 .$$

Then $J_0^2=0.914$ and $J_1^2=0.0425$. The model's limiting shift is $54.8/2=27.4$ meV, from 0.903 eV (1373 nm) to 0.930 eV (1333 nm). For an onset defined at $\eta=0.10$ it is $27.4\cos18^\circ=26.1$ meV. The leading-order condition of part (e) for this onset is $f>54.8/(4\sqrt{0.10})=43$ meV, or about 67 kV/cm. The full Bessel function gives a slightly lower threshold, 42 meV or 64 kV/cm.

The approach to this limit is not a steady slide of one line. At 25 kV/cm, $\theta=1.69$ and each line $p=\pm1$ has strength 0.33, twice the 0.16 of the central line. At 50 kV/cm the central line already holds 0.69.

**Modulation.** Choose the photon energy $E_0-\Delta/4=0.917$ eV (1352 nm). Without a field, $A=\arccos(1/2)/\pi=0.333$. At 100 kV/cm, $A=R=0.043$, close to $\theta^2/4=0.044$. In the cosine model the absorption falls by a factor of $0.3333/0.0430\approx7.8$. With the calculated minibands and envelopes, which are not ideal, it falls from about 0.36 to 0.036 of the plateau, a factor near 10. The factors below refer to the cosine model.

Broadening changes this factor. With a half width at half maximum of 6 meV in both field states, a Gaussian line gives 0.328 and 0.046, a factor of 7.1. A Lorentzian of the same half width gives 0.339 and 0.163, a factor of 2.1. Most of the difference is the tail of the strong step at $E_0$, which lies 13.7 meV above the photon energy and contributes

$$0.914\left[\frac12-\frac1\pi\arctan\frac{13.7}{6}\right]=0.12 .$$

The contrast thus depends on the shape of the line's wings as well as on its width. At 10 kV/cm, $f=6.5$ meV is comparable with the half width, so neighbouring steps merge. Only broad structure from the strongest lines remains in the slope of the absorption.

**Errors of the one-band model.** The calculated minibands are not perfect cosines; their mean lies 25.6 meV above the edge. A calculation for nine tilted wells, including higher subbands, puts the direct line 23.8 meV above the zero-field edge, 13% below the ideal 27.4 meV. Of this reduction, 1.8 meV is due to the dispersion. The other 1.8 meV combines the Stark shift inside the wells with the remaining coupling between subbands; the calculation does not separate them.

The squared envelope overlaps for $p=-1,0,1$ are 0.034, 0.859 and 0.034. They cannot be compared directly with $J_p^2$, which is measured against the zero-field plateau. Electron and hole envelopes differ in shape, so even without a field their squared overlap, averaged over $\kappa$, is only 0.947. Divided by this value, the central line is within about 1% of $J_0^2$ and the side lines are about 15% weaker than $J_1^2$. Most of the 0.07 missing from the sum of the three overlaps is therefore missing without a field as well.

Nonparabolicity acts, on balance, in the opposite direction. The heavier mass in the well alone would narrow the electron miniband to about 46 meV, but the mass in the barrier is lighter below its band edge, and this effect wins. If the masses are corrected once, at the mean energy of the miniband, $\Delta_e$ becomes 66.6 meV. This overstates the effect, because the masses also grow with energy across the miniband and so narrow it. With the masses evaluated at each energy, $\Delta_e$ is about 59.7 meV, which adds about 3 meV to the half width.

**Comparison with real devices.** This material pair is used for electroabsorption at telecom wavelengths, and the thin wells chosen here place the edge near the 1.3 µm band. One assumption that real devices break is the absence of excitons. A hydrogenic estimate gives a binding energy between 2.6 meV (bulk-like) and 10.6 meV (two-dimensional limit). Both values are rough. They use the growth-direction hole mass, while the heavy hole is lighter in the layer plane. The carriers also have a finite spread along $z$, which weakens their attraction, so the two-dimensional value is too high. If the field carried the exciton from the first case to the second, its peak would lose up to 8 meV of the blue shift. Starting from the 23.8 meV of the nine-well calculation, adding 3 meV for nonparabolicity and subtracting between 0 and 8 meV for the exciton gives roughly 19 to 27 meV, a fairer statement than 27.4 meV.

Other limits are as follows.

- **Light holes.** Their zero-field onset is 35.6 meV above that of the heavy holes, and 22 meV above the chosen photon energy. Their lines in the field are not included in $R$. At 100 kV/cm the band means place their $p=-1$ line about 10 meV above the chosen photon energy; for tilted wells it lies about 8 meV above. If light holes absorb one third as strongly as heavy holes, they lower the sharp-line factor of the cosine model from 7.8 to about 7.2. Because their $p=-1$ line is close, broadening brings in its tail: the Gaussian factor falls from 7.1 to about 6.5.
- **Tunnelling.** A nearly-free-electron estimate gives a Zener probability of $3\times10^{-5}$ per Bloch period for electrons. The figure is uncertain by about an order of magnitude either way: integrating the imaginary wave number across the calculated first gap gives $2\times10^{-6}$ with constant masses and $2\times10^{-4}$ with energy-dependent masses. It describes a single crossing of the first gap and is not a loss rate, which also depends on the higher minibands and on the length of the structure. For holes, $f$ matches the zero-field spacing of the first two subbands near 125 kV/cm; in the tilted wells the mixing is strongest near 128 kV/cm. Weaker resonances occur near 63 and 146 kV/cm. Around these fields the one-band strengths should not be trusted.
- **Temperature.** Heating by 20 K lowers the gap by roughly 6 to 7 meV, more than a fifth of the ideal shift. At fixed wavelength and with broadened lines, this changes the absorption in both field states.
- **Voltage.** Forty periods need $40\times65$ meV$/e=2.6$ V across the superlattice. In a p-i-n diode the built-in voltage already supplies a field at zero bias, so the flat-band state assumed here requires forward bias. The working field is about a quarter of an assumed breakdown field of 400 kV/cm. The true breakdown field depends on layer thickness and composition and may be lower, so the margin must be checked for a given device.

Most of the values used in part (g) are in the numerical output below.

## Computed results

```
well width: 4.0 nm
barrier width: 2.5 nm
period d: 6.5 nm
rough well gap: 0.74 eV
electron mass well, barrier (m0), offset (eV): 0.041 0.075 0.5
heavy-hole mass well, barrier (m0), offset (eV): 0.45 0.5 0.2
light-hole mass well, barrier (m0), offset (eV): 0.052 0.1 0.2
electron miniband width: 53.56 meV
heavy-hole miniband width: 1.24 meV
combined width: 54.80 meV
high-field blue shift, half combined width: 27.40 meV
zero-field onset: 0.9030 eV
zero-field onset wavelength: 1373.0 nm
ladder centre E0: 0.9304 eV
ladder centre wavelength: 1332.6 nm
working field: 100 kV/cm
bias across 40 periods: 2.60 V
F=10 kV/cm: f=6.50 meV, theta=4.216, J0^2=0.1401, J1^2=0.0207, J2^2=0.0937
F=25 kV/cm: f=16.25 meV, theta=1.686, J0^2=0.1648, J1^2=0.3328, J2^2=0.0775
F=50 kV/cm: f=32.50 meV, theta=0.843, J0^2=0.6890, J1^2=0.1484, J2^2=0.0070
F=100 kV/cm: f=65.00 meV, theta=0.422, J0^2=0.9141, J1^2=0.0425, J2^2=0.0005
F=150 kV/cm: f=97.50 meV, theta=0.281, J0^2=0.9611, J1^2=0.0194, J2^2=0.0001
strength below E0 at working field: 0.0430
its estimate theta^2/4: 0.0444
onset fraction eta: 0.10
onset shift at that fraction: 26.06 meV
working photon energy: 0.9167 eV
working wavelength: 1352.5 nm
sharp absorption/plateau, field off, on: 0.3333, 0.0430
rough linewidth (half width at half maximum): 6.0 meV
Gaussian-broadened, field off, on: 0.3280, 0.0463
Lorentzian-broadened, field off, on: 0.3388, 0.1625
band mean minus edge (non-cosine bands): 25.62 meV
continuum blue shift of direct line: 23.83 meV
continuum shift minus band-mean value: -1.79 meV
continuum strengths p=-1,0,1: 0.0343, 0.8588, 0.0336
electron gap to second miniband: 343.0 meV
Zener probability per Bloch period (nearly-free estimate): 3.4e-05
hole subband resonance field: 125.4 kV/cm
electron width with nonparabolic masses: 66.60 meV
electron band mean, parabolic: 160.0 meV
electron band mean, nonparabolic: 165.4 meV
rough relative permittivity: 13.9
exciton binding, bulk-like estimate: 2.65 meV
exciton binding, two-dimensional limit: 10.58 meV
light-hole onset above heavy-hole onset: 35.6 meV
thermal energy at 300 K: 25.9 meV
red drift for 20 K heating (rough 0.3 meV/K): 6.0 meV
rough breakdown field: 400 kV/cm
working field / breakdown field: 0.25
```
